# Nuclear recoil energy of the Dirac 1s state

## Problem

A hydrogen-like atom has one electron and a spinless point nucleus of charge \(Z\) and finite mass \(M\). The atom as a whole is at rest. With the nucleus held fixed, the electron is in the Dirac 1s state.

Find the energy shift caused by the motion of the nucleus, to first order in \(1/M\). Treat the electron–nucleus interaction without retardation and with at most one transverse photon exchanged, and leave out the corrections from virtual electron–positron pairs, so that the shift is the average of a one-electron operator in the 1s state. For which \(Z\) is the shift finite?

Hartree atomic units are used: \(m=\hbar=e=1\) and \(c=1/\alpha\). With \(a=Z\alpha=Z/c\), the momentum \(Z\alpha mc\) is simply \(Z\). We take \(0<a<1\) and set \(\gamma=\sqrt{1-a^2}\). Bold \(\boldsymbol\alpha\) denotes the Dirac matrices, \(\mathbf r\) is the electron position relative to the nucleus, and \(\hat{\mathbf r}=\mathbf r/r\).

## A tempting solution

The total momentum is zero, so the nucleus has momentum \(-\mathbf p\) and kinetic energy \(p^2/(2M)\). The shift then seems to be \(\langle p^2\rangle/(2M)\), and only \(\langle p^2\rangle\) is needed.

**The state.** Let \(\chi\) be a constant normalized two-spinor and \(\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}\). Try

\[
\psi\propto\begin{pmatrix} g\,\chi\\ i\kappa g\,\sigma_r\chi\end{pmatrix},\qquad
g=r^{\gamma-1}e^{-Zr},\qquad \kappa=\frac{a}{1+\gamma},\qquad E=\gamma c^2 .
\]

The energy includes the rest energy. The Dirac equation, arranged for later use, is

\[
c\,\boldsymbol\alpha\cdot\mathbf p\,\psi=\left(E+\frac Zr-\beta c^2\right)\psi. \tag{1}
\]

For a radial function \(F\), \(\boldsymbol\sigma\cdot\mathbf p\,F\chi=-iF'\sigma_r\chi\). Also \(\boldsymbol\sigma\cdot\mathbf p\,F\sigma_r\chi=-i(F'+2F/r)\chi\), because the vector \(F\hat{\mathbf r}\) has divergence \(F'+2F/r\) and no curl. Since \(g'=[(\gamma-1)/r-Z]g\), the two rows of (1) become, after division by \(g\) and common spinor factors,

\[
c\kappa\left(\frac{\gamma+1}{r}-Z\right)=c^2(\gamma-1)+\frac Zr,
\]
\[
c\left(\frac{1-\gamma}{r}+Z\right)=\kappa\left[c^2(\gamma+1)+\frac Zr\right].
\]

Both hold because \(\kappa(1+\gamma)=a\), \(\kappa a=a^2/(1+\gamma)=1-\gamma\) and \(Z=ac\).

**Averages.** The radial probability density is proportional to \(r^2g^2=r^{2\gamma}e^{-2Zr}\). Therefore

\[
\left\langle\frac1{r^2}\right\rangle=(2Z)^2\frac{\Gamma(2\gamma-1)}{\Gamma(2\gamma+1)}
=\frac{2Z^2}{\gamma(2\gamma-1)},\qquad \gamma>\tfrac12. \tag{2}
\]

The ratio of the lower to the upper density is \(\kappa^2=(1-\gamma)/(1+\gamma)\) at every point. Hence, also at every point,

\[
\psi^\dagger\beta\psi=\frac{1-\kappa^2}{1+\kappa^2}\,\psi^\dagger\psi=\gamma\,\psi^\dagger\psi .
\]

Define \(W=E-\beta c^2\). Using \(\beta^2=1\), we obtain

\[
\psi^\dagger W\psi=(\gamma c^2-\gamma c^2)\psi^\dagger\psi=0,
\]
\[
\psi^\dagger W^2\psi=c^4(\gamma^2-2\gamma^2+1)\psi^\dagger\psi=c^4a^2\psi^\dagger\psi=c^2Z^2\psi^\dagger\psi. \tag{3}
\]

**The momentum.** Since \(p^2=(\boldsymbol\alpha\cdot\mathbf p)^2\), \(\langle p^2\rangle\) is the squared norm of \(\boldsymbol\alpha\cdot\mathbf p\,\psi\). Equation (1) gives

\[
\langle p^2\rangle=\frac1{c^2}\left\langle\left(W+\frac Zr\right)^2\right\rangle
=\frac1{c^2}\left\langle W^2+\frac{2Z}{r}W+\frac{Z^2}{r^2}\right\rangle .
\]

By (3) the first term contributes \(Z^2\) and the middle one vanishes. With (2) and \(Z^2/c^2=a^2\),

\[
\langle p^2\rangle=Z^2+\frac{2Z^2a^2}{\gamma(2\gamma-1)}
=Z^2\,\frac{2\gamma^2-\gamma+2(1-\gamma^2)}{\gamma(2\gamma-1)}
=Z^2\,\frac{2-\gamma}{\gamma(2\gamma-1)}. \tag{4}
\]

This diverges as \(\gamma\to\frac12\), that is, as \(a\to\sqrt3/2\), or \(Z\to118.68\). The tempting conclusion is that the recoil energy becomes infinite there, although the bound state written above exists up to \(a=1\). (For \(a>\sqrt3/2\) the solution with \(\gamma\to-\gamma\) near the origin is square-integrable as well, so this state is singled out only by choosing the less singular behaviour there.)

## Where the fault lies

Equation (4) is correct. The fault is in the first paragraph of that solution, which identifies the shift with the nuclear kinetic energy alone. A moving nucleus is also a current. Its velocity is proportional to \(1/M\), so its magnetic interaction with the electron is of the same order in \(1/M\) as the kinetic energy.

In a light atom this interaction is small, but so is the relativistic excess of \(\langle p^2\rangle\) over \(Z^2\) in (4), and the two are of the same order; one cannot be kept while the other is dropped. The electron couples to a vector potential through \(\boldsymbol\alpha\), whose matrix elements between the upper and lower components are comparable with \(p/c\) in a light atom. With \(A\sim Zp/(Mcr)\), the interaction is then of order \((p^2/M)\,Z/(c^2r)\), that is, of relative order \(a^2\) for \(r\sim1/Z\). In a strong field the lower component is not small, and the interaction becomes comparable with the kinetic term itself.

## The correct solution

**The missing interaction.** Let the nucleus have velocity \(\mathbf u\). In Coulomb gauge, with Gaussian conventions and the second time derivative of \(\mathbf A\) dropped (no retardation), its field satisfies

\[
\nabla^2\mathbf A=-\frac{4\pi}{c}Z\mathbf u\,\delta(\mathbf r)+\frac1c\nabla\frac{\partial\phi}{\partial t},\qquad
\phi=\frac Zr,\qquad \frac{\partial\phi}{\partial t}=-\mathbf u\cdot\nabla\phi .
\]

Since \(\nabla^2(1/r)=-4\pi\delta(\mathbf r)\) and \(\nabla^2r=2/r\), the solution that vanishes at infinity is

\[
A_i=\frac Zc\left(\frac{u_i}{r}-\frac12u_j\partial_i\partial_jr\right)
=\frac{Z}{2cr}\left[u_i+\hat r_i(\hat{\mathbf r}\cdot\mathbf u)\right],
\]

where \(\partial_i\partial_jr=(\delta_{ij}-\hat r_i\hat r_j)/r\) and repeated indices are summed. Its divergence is proportional to \(\mathbf u\cdot\nabla(1/r)-\frac12\mathbf u\cdot\nabla(2/r)=0\), as the gauge requires.

The electron has charge \(-1\), so \(c\boldsymbol\alpha\cdot\mathbf p\) becomes \(c\boldsymbol\alpha\cdot(\mathbf p+\mathbf A/c)\). The added energy is \(+\boldsymbol\alpha\cdot\mathbf A\). The nuclear velocity is \((-\mathbf p-Z\mathbf A_e/c)/M\), where \(\mathbf A_e\) is the electron's vector potential at the nucleus. The \(\mathbf A_e\) part is also of order \(1/M\), but it leads to a term quadratic in the transverse field, an exchange of two transverse photons, which the problem excludes. So \(\mathbf u=-\mathbf p/M\), and this minus sign carries through:

\[
H_{\rm rec}=\frac{1}{2M}\left(p^2-T\right),\qquad
T=\frac{Z}{cr}\left[\boldsymbol\alpha\cdot\mathbf p+(\boldsymbol\alpha\cdot\hat{\mathbf r})(\hat{\mathbf r}\cdot\mathbf p)\right]. \tag{5}
\]

Replacing \(\mathbf u\) by an operator raises no ordering question: the vector multiplying \(\mathbf p\) in \(T\) has zero divergence, so \(\mathbf p\) may stand on either side of it.

**Its average.** The radial part of \(T\) vanishes in the 1s state. Every component has the same radial factor, so

\[
\hat{\mathbf r}\cdot\mathbf p\,\psi=-i\partial_r\psi=-i\left(\frac{\gamma-1}{r}-Z\right)\psi .
\]

What remains is proportional to \(\psi^\dagger\boldsymbol\alpha\cdot\hat{\mathbf r}\,\psi\), which is proportional to \(i\kappa g^2-i\kappa g^2=0\). For the other part, use (1) and then (3):

\[
\langle T\rangle=\frac{Z}{c^2}\left\langle\frac1r\left(W+\frac Zr\right)\right\rangle
=\frac{Z^2}{c^2}\left\langle\frac1{r^2}\right\rangle
=\frac{2Z^2a^2}{\gamma(2\gamma-1)}. \tag{6}
\]

This is the excess of \(\langle p^2\rangle\) over \(Z^2\) in (4). Therefore, for \(a<\sqrt3/2\),

\[
\boxed{\;\langle p^2-T\rangle=Z^2=(Z\alpha mc)^2,\qquad \Delta E=\frac{Z^2}{2M}\;} \tag{7}
\]

Within the model (5) the shift is therefore finite and unambiguous for \(Z<118.68\), and it has a finite limit as \(a\to\sqrt3/2\) from below. It also equals the nonrelativistic reduced-mass shift: \(-\mu Z^2/2\) with \(\mu\simeq1-1/M\) differs from \(-Z^2/2\) by \(+Z^2/(2M)\). For small \(a\), (6) gives \(\langle T\rangle\simeq2a^2Z^2\). The kinetic term alone is thus right at leading order and too large by the relative amount \(2a^2\) at the next.

## At and above the threshold

The cancellation holds at each point, not just in the integrals. From (1) and (3),

\[
|\boldsymbol\alpha\cdot\mathbf p\,\psi|^2-\psi^\dagger T\psi
=\frac1{c^2}\psi^\dagger\left[\left(W+\frac Zr\right)^2-\frac Zr\left(W+\frac Zr\right)\right]\psi
=\frac1{c^2}\psi^\dagger\left[W^2+\frac ZrW\right]\psi=Z^2\psi^\dagger\psi. \tag{8}
\]

If both terms are integrated over \(r>r_0\) in this form and then \(r_0\to0\), the result is \(Z^2\) for every \(a<1\). For \(a\ge\sqrt3/2\), however, this is a prescription and not a sum of two existing averages. Another expression for the kinetic density shows the difference.

Write the normalized lower component as \(iF\sigma_r\chi\), where \(F\) is \(\kappa g\) times the constant that makes the radial integral of the total density equal to one. Its gradient has squared length \(F'^2+2F^2/r^2\), because \(\sigma_r\) varies only in the two directions across \(\hat{\mathbf r}\). By contrast, \(\boldsymbol\sigma\cdot\mathbf p\) gives \((F'+2F/r)^2\). The upper component gives the same density either way. Hence

\[
\int_{r_0}^\infty r^2\left[F'^2+\frac{2F^2}{r^2}-\left(F'+\frac{2F}{r}\right)^2\right]dr
=-\int_{r_0}^\infty\frac{d}{dr}(2rF^2)\,dr=2r_0F(r_0)^2 .
\]

This surface term scales as \(r_0^{2\gamma-1}\). It vanishes below the threshold, where (7) is unambiguous, and diverges above it. At the threshold, \(\gamma=\frac12\), the lower component carries the fraction \(\kappa^2/(1+\kappa^2)=(1-\gamma)/2=\frac14\) of the density, and the normalized radial density near the origin is \((2Z)^2r\). So \(r_0F(r_0)^2\to\frac14(2Z)^2=Z^2\), and the surface term tends to \(2Z^2\). With \(|\nabla\psi|^2\) as the kinetic density, the combination would tend to \(3Z^2\) instead of \(Z^2\).

The numerical check shows this. At \(a=0.9\) and \(Zr_0=10^{-6}\), the integrals of the two terms in (8) are \(114.7355\,Z^2\) and \(113.7355\,Z^2\), with difference \(1.0000\,Z^2\), while the surface term has grown to \(12.74\,Z^2\).

## Numbers

For point charges, in units of \(Z^2\):

| \(Z\) | \(Z\alpha\) | \(\langle p^2\rangle\) | \(\langle T\rangle\) | difference |
|---:|---:|---:|---:|---:|
| 15 | 0.1095 | 1.0244 | 0.0244 | 1.0000 |
| 80 | 0.5838 | 2.3458 | 1.3458 | 1.0000 |
| 118 | 0.8611 | 173.44 | 172.44 | 1.0000 |

As a real case, take the hydrogen-like phosphorus ion, \(Z=15\), with the nuclear mass rounded to 31 atomic mass units, \(M=56509.5\). Here \(\langle1/r^2\rangle=458.227\), so (6) gives \(\langle T\rangle=(0.109460)^2\times458.227=5.490\), and \(\langle p^2\rangle=225+5.490=230.490\). The energies in hartree are

\[
\frac{230.490}{2M}=2.039\times10^{-3},\qquad
-\frac{5.490}{2M}=-4.86\times10^{-5},\qquad
\Delta E=\frac{225}{2M}=1.991\times10^{-3}.
\]

The shift is \(0.0542\) eV. The tempting solution overestimates it by 2.4% of this value.

These are results of the model in (5) with a point nucleus. Retardation, the exchange of two transverse photons, virtual electron–positron pairs (negative-energy intermediate states, which correct the \(p^2\) term as well) and the size of the nucleus are left out, so \(Z^2/(2M)\) is not the complete recoil energy of quantum electrodynamics. For heavy ions the omitted parts are large. The pair correction to the \(p^2\) and unretarded \(T\) terms alone is below 0.1% of \(Z^2/(2M)\) at \(Z=15\) and about 20% at \(Z=80\), and for a point nucleus it diverges at \(a=\sqrt3/2\), so the finite limit found above belongs to the model (5) only. For a nucleus of realistic size nothing diverges at that charge and the cancellation is no longer exact. With a uniformly charged sphere, and \(T\) built from its charge distribution, \(\langle p^2\rangle\) and \(\langle p^2-T\rangle\) are about \(2.24\,Z^2\) and \(0.96\,Z^2\) at \(Z=80\) (rms radius 5.46 fm), and about \(8.6\,Z^2\) and \(0.2\,Z^2\) at \(Z=118\) (rms radius taken as 6.3 fm).

## Numbers as computed

```
speed of light c = 137.035999 a.u.
threshold charge sqrt(3)/(2 alpha) = 118.677
Point charges; p2, T, p2-T in units of Z^2 (a.u.)
  Z   Z*alpha   gamma      p2          T         p2-T
  15  0.109460  0.993991    1.024401    0.024401   1.000000
  50  0.364868  0.931059    1.331708    0.331708   1.000000
  80  0.583788  0.811906    2.345802    1.345802   1.000000
 110  0.802709  0.596371   12.211200   11.211200   1.000000
 118  0.861088  0.508457  173.442230  172.442230   1.000000
p2/Z^2 from the momentum distribution
  Z = 15: 1.024401
  Z = 50: 1.331708
  Z = 80: 2.345802
At threshold: growth of p2 per decade of cutoff, units c^2
  from p/Z = 1e+04: 5.18072
  from p/Z = 1e+06: 5.18082
  predicted (9/4) ln 10: 5.18082
Integrals over r > r0, units Z^2; S = surface term
Z*alpha   Z*r0      p2        T      p2-T       S
0.86603    1e-02   11.0639   10.0641  0.999803   1.96040
0.86603    1e-04   24.8205   23.8205  1.000000   1.99960
0.86603    1e-06   38.6354   37.6354  1.000000   2.00000
0.90000    1e-02   15.9558   14.9561  0.999634   3.83492
0.90000    1e-04   51.0933   50.0933  1.000000   7.05986
0.90000    1e-06  114.7355  113.7355  1.000000  12.74449
Hydrogen-like phosphorus, Z = 15, M = 31 u
  M = 56509.54 electron masses
  <1/r> = 15.090677 a.u.
  <1/r^2> = 458.22714 a.u.
  <p^2> = 230.490274 a.u.
  <T> = 5.490274 a.u.
  <p^2-T> = 225.000000 a.u.
  kinetic recoil <p^2>/(2M) = 2.03939247e-03 hartree
  transverse recoil -<T>/(2M) = -4.85782865e-05 hartree
  total recoil = 1.99081419e-03 hartree
  total recoil = 0.054173 eV
```
